# The Madelung Potential at a Nucleus from Data Inside a Sphere

## Definitions and conventions

Hartree atomic units are used. The electron number density is \(\rho(\mathbf r)\ge 0\), and nucleus \(\nu\) has charge \(Z_\nu\) and position \(\mathbf R_\nu\). The Coulomb potential \(V(\mathbf r)\) is the potential energy of an electron in the field of all electrons and nuclei. Electrons therefore contribute positively to \(V\) and nuclei negatively. Poisson's equation reads

\[
\nabla^2V(\mathbf r)=-4\pi\rho(\mathbf r)+4\pi\sum_\nu Z_\nu\,\delta(\mathbf r-\mathbf R_\nu). \tag{1}
\]

The signs follow from \(\nabla^2(1/r)=-4\pi\delta(\mathbf r)\): an electron gives \(+1/r\), a nucleus \(-Z/r\). Exchange and correlation are not part of \(V\).

Choose one nucleus, of charge \(Z\), as the origin, and draw a sphere of radius \(R\) about it. No other nucleus lies inside the sphere or on its surface. The density need not be spherical. It includes core electrons, valence electrons and whatever density from neighbouring atoms reaches into the sphere. If a compensating background charge is present, it must be included in \(\rho\) as well, with its sign.

The potential diverges at the nucleus because of that nucleus' own term. The Madelung potential is what remains when this term is removed:

\[
V_M=\lim_{r\to0}\left[V(\mathbf r)+\frac Zr\right]. \tag{2}
\]

It is the potential that the nucleus experiences, expressed for a probe of electronic charge. The electrostatic energy of the nucleus in the field of everything else is therefore \(-ZV_M\).

For any function \(f\), an overbar denotes the average over directions,

\[
\bar f(r)=\frac1{4\pi}\int f(r\hat{\mathbf n})\,d\Omega , \tag{3}
\]

and the number of electrons within radius \(r\) is

\[
Q(r)=\int_0^r4\pi s^2\bar\rho(s)\,ds,\qquad Q\equiv Q(R). \tag{4}
\]

The result to be derived is

\[
V_M=\bar V(R)+\frac{Z-Q}{R}+\int_{r<R}\frac{\rho(\mathbf r)}{r}\,d^3r. \tag{5}
\]

If one works instead with the electrostatic potential of a positive unit charge, \(\Phi=-V\), every term changes sign: \(\Phi_M=\bar\Phi(R)-(Z-Q)/R-\int\rho/r\,d^3r\).

## Why the spherical average is sufficient

Inside the sphere write

\[
V(\mathbf r)=-\frac Zr+U(\mathbf r). \tag{6}
\]

The nuclear term accounts for the delta function at the origin, so (1) leaves \(\nabla^2U=-4\pi\rho\) inside the sphere. One particular solution is the potential of the electrons in the sphere. The remainder of \(U\) has zero Laplacian there and is smooth. For a bounded density the electronic part is continuous, so \(U\) is continuous at the origin and (2) gives \(V_M=U(0)\).

A continuous function approaches the same value from every direction. Its average over a small sphere approaches that value too, so

\[
V_M=\lim_{r\to0}\bar U(r)=\lim_{r\to0}\left[\bar V(r)+\frac Zr\right]. \tag{7}
\]

The problem now involves one radial function, although no spherical approximation has been made to \(V\) or \(\rho\).

## Gauss's law for the averaged potential

Differentiate the average at fixed directions. The radial derivative is the normal component of the gradient, and the surface element is \(dS=r^2d\Omega\). Hence

\[
\frac{d\bar V}{dr}
=\frac1{4\pi}\int\hat{\mathbf n}\cdot\nabla V\,d\Omega
=\frac1{4\pi r^2}\oint\nabla V\cdot d\mathbf S. \tag{8}
\]

By the divergence theorem the surface integral equals the volume integral of \(\nabla^2V\), with the nuclear singularity represented by its delta function. Equation (1) then gives

\[
\frac{d\bar V}{dr}
=\frac{1}{4\pi r^2}\left[-4\pi Q(r)+4\pi Z\right]
=\frac{Z-Q(r)}{r^2},\qquad 0<r\le R. \tag{9}
\]

When the nuclear charge exceeds the enclosed electron charge, \(\bar V\) rises outward: an electron is attracted toward the centre on average.

Charges outside radius \(r\) do not enter (9). They can shift \(\bar V\) by a constant and make \(V\) vary over the surface, but they do not change the slope of the average. Since (9) uses only Poisson's equation inside the sphere, it applies equally to a molecule and to a periodic crystal. No lattice sum has to be separated into inner and outer pieces.

## Integration to the nucleus

Integrate (9) from \(r\) to \(R\):

\[
\bar V(R)-\bar V(r)
=Z\int_r^R\frac{ds}{s^2}-\int_r^R\frac{Q(s)}{s^2}\,ds. \tag{10}
\]

The first integral is \(1/r-1/R\). Solving for \(\bar V(r)\) gives

\[
\bar V(r)=\bar V(R)-\frac Zr+\frac ZR
+\int_r^R\frac{Q(s)}{s^2}\,ds. \tag{11}
\]

To express the last integral through the density, integrate by parts. The antiderivative of \(1/s^2\) is \(-1/s\), and (4) gives \(Q'(s)=4\pi s^2\bar\rho(s)\). Thus

\[
\begin{aligned}
\int_r^R\frac{Q(s)}{s^2}\,ds
&=\left[-\frac{Q(s)}s\right]_r^R+\int_r^R\frac{Q'(s)}s\,ds\\
&=\frac{Q(r)}r-\frac QR+\int_r^R4\pi s\,\bar\rho(s)\,ds.
\end{aligned} \tag{12}
\]

Insert this into (11) and add \(Z/r\) to both sides:

\[
\bar V(r)+\frac Zr
=\bar V(R)+\frac{Z-Q}{R}
+\frac{Q(r)}r+\int_r^R4\pi s\,\bar\rho(s)\,ds. \tag{13}
\]

Now let \(r\to0\). If \(\rho\le\rho_{\max}\) near the nucleus, then \(Q(r)/r\le4\pi\rho_{\max}r^2/3\), which vanishes. The remaining integral becomes

\[
\int_0^R4\pi s\,\bar\rho(s)\,ds
=\int_{r<R}\frac{\rho(\mathbf r)}r\,d^3r, \tag{14}
\]

because \(d^3r=r^2dr\,d\Omega\). With (7), this is (5).

Boundedness is more than the limit requires. Suppose that \(\rho\le Cr^{-p}\) near the origin with \(0\le p<2\). Then \(Q(r)/r\le4\pi Cr^{2-p}/(3-p)\) still vanishes, and the integral in (14) converges. Equation (7), which relied on continuity of \(U\) at the origin, also survives. The electrons within a small radius \(\delta\) produce at any point a potential no larger than that of the spherical density \(Cs^{-p}\) cut off at \(\delta\). Each shell of that density contributes its charge times \(1/\max(s,r)\le1/s\), so the bound is \(\int_0^\delta4\pi Cs^{1-p}ds=4\pi C\delta^{2-p}/(2-p)\), which tends to zero with \(\delta\). All charge beyond \(\delta\) gives a potential that is continuous at the origin, so \(U\) is continuous there. A weak divergence of this kind at a point nucleus does not spoil the formula.

## Meaning, limits and failure

The three terms can be read through superposition. Let \(V_{\rm out}\) be the part of \(V\) left after subtracting the potentials of the central nucleus and the electrons in the sphere. It has zero Laplacian inside, so by (9) with no enclosed charge its average is independent of radius and equals \(V_{\rm out}(0)\). On the surface, the enclosed charges contribute \((Q-Z)/R\) to the average, whatever their angular distribution. Therefore

\[
\bar V(R)=V_{\rm out}(0)+\frac{Q-Z}{R}. \tag{15}
\]

The term \((Z-Q)/R\) in (5) removes this enclosed contribution from the surface average. The integral of \(\rho/r\) then supplies the potential that the enclosed electrons actually produce at the centre.

The radius is a computational choice. Differentiating the right-hand side of (5) with the help of (9) gives

\[
\frac{Z-Q}{R^2}
+\left[-\frac{Z-Q}{R^2}-\frac{Q'(R)}R\right]
+4\pi R\,\bar\rho(R)=0, \tag{16}
\]

since \(Q'(R)=4\pi R^2\bar\rho(R)\). Each term depends on \(R\), but their sum does not.

For an isolated neutral atom, with \(V\) vanishing at infinity, \(\bar V(R)\to0\) and \(Q\to Z\) as \(R\to\infty\). Equation (5) reduces to \(V_M=\int\rho/r\,d^3r\), the potential of the atom's electrons at its nucleus. In the opposite limit, \(R\to0\), the electronic terms vanish and (5) returns to the definition (2). A very small radius is a poor numerical choice, because \(\bar V(R)\) and \(Z/R\) are then large and nearly cancel.

The formula fails if the sphere encloses another nucleus. Let its charge be \(Z'\) and its distance from the centre \(d<R\). For \(r>d\), the numerator in (9) gains \(Z'\). Integrating this extra term from \(d\) to \(R\) changes the result to

\[
V_M=\bar V(R)+\frac{Z-Q}R+\int_{r<R}\frac{\rho}{r}\,d^3r
-Z'\left(\frac1d-\frac1R\right). \tag{17}
\]

Overlap between neighbouring spheres does not by itself invalidate (5). What matters is that \(Q\), the integral and \(\bar V(R)\) all refer to the full density and the full potential.

## Use in the total energy

For a finite system, the classical electrostatic energy is

\[
\begin{aligned}
E_{\rm es}={}&\frac12\iint\frac{\rho(\mathbf r)\rho(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'
-\sum_\nu Z_\nu\int\frac{\rho(\mathbf r)}{|\mathbf r-\mathbf R_\nu|}\,d^3r\\
&+\frac12\sum_{\nu\ne\mu}\frac{Z_\nu Z_\mu}{|\mathbf R_\nu-\mathbf R_\mu|}.
\end{aligned} \tag{18}
\]

The integral \(\frac12\int\rho V\,d^3r\) contains the whole electron–electron term and half of the electron–nucleus term. The Madelung potential of nucleus \(\nu\) is

\[
V_M(\nu)=\int\frac{\rho(\mathbf r)}{|\mathbf r-\mathbf R_\nu|}\,d^3r
-\sum_{\mu\ne\nu}\frac{Z_\mu}{|\mathbf R_\nu-\mathbf R_\mu|}. \tag{19}
\]

Multiplication by \(-Z_\nu/2\) and summation over \(\nu\) supply the other half of the electron–nucleus term and the whole nuclear repulsion. Hence

\[
E_{\rm es}=\frac12\int\rho V\,d^3r-\frac12\sum_\nu Z_\nu V_M(\nu). \tag{20}
\]

For a crystal, the integral and sum run over one neutral cell, and \(V\) is the periodic solution of (1), without a macroscopic field. This assigns half of each pair interaction to each partner. The periodic solution is determined up to a constant \(c\). Replacing \(V\) by \(V+c\) also shifts every \(V_M\) by \(c\), and the energy changes by

\[
\frac c2\left(N-\sum_\nu Z_\nu\right)=0, \tag{21}
\]

where \(N\) is the number of electrons per cell. An individual \(V_M\) thus depends on the chosen zero, while (20) does not.

In Kohn–Sham theory with a local exchange–correlation potential \(v_{xc}\), the kinetic energy is \(\sum_i\varepsilon_i-\int\rho(V+v_{xc})\,d^3r\), with the sum over occupied states. Adding (20) and the exchange–correlation energy gives

\[
E=\sum_i\varepsilon_i-\frac12\int\rho V\,d^3r-\int\rho v_{xc}\,d^3r
+E_{xc}-\frac12\sum_\nu Z_\nu V_M(\nu). \tag{22}
\]

Equation (5) also makes a cancellation near each nucleus visible. Its last term contributes \(-\frac12Z\int\rho/r\,d^3r\) to the energy. Combined with the sphere's part of \(-\frac12\int\rho V\,d^3r\), it gives

\[
-\frac12\int_{r<R}\rho\left(V+\frac Zr\right)d^3r
=-\frac12\int_{r<R}\rho U\,d^3r. \tag{23}
\]

The singular nuclear potential has disappeared from the integrand. Evaluating both parts on the same radial mesh preserves this cancellation numerically.

In an LAPW calculation the ingredients are already available. With orthonormal spherical harmonics, \(\rho=\sum_{lm}\rho_{lm}(r)Y_{lm}\) and \(Y_{00}=1/\sqrt{4\pi}\), so \(\bar\rho=\rho_{00}/\sqrt{4\pi}\). The two sphere integrals become

\[
Q=\sqrt{4\pi}\int_0^Rr^2\rho_{00}\,dr,\qquad
\int_{r<R}\frac{\rho}{r}\,d^3r=\sqrt{4\pi}\int_0^Rr\rho_{00}\,dr. \tag{24}
\]

If the interstitial potential is \(\sum_{\mathbf G}V_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}\), its value on the sphere boundary supplies the average. With \(u\) the cosine of the angle to \(\mathbf G\), a plane wave averages to \(\frac12\int_{-1}^{1}e^{iGRu}du=\sin(GR)/(GR)\) about the sphere centre. Therefore

\[
\bar V(R)=\sum_{\mathbf G}V_{\mathbf G}e^{i\mathbf G\cdot\mathbf R_\nu}
\frac{\sin(GR)}{GR}, \tag{25}
\]

where the last factor is 1 for \(\mathbf G=0\).

## Worked example: a model density for CaF2

Consider the fluorite structure with a round lattice parameter of 10.3 bohr, which gives a Ca–F distance of 4.46 bohr. The density is a superposition of free Ca\(^{2+}\) and F\(^-\) densities from Hartree–Fock calculations in finite Gaussian bases (def2-TZVP for Ca\(^{2+}\), aug-cc-pVTZ for F\(^-\)). The digits quoted below belong to these bases: large even-tempered bases raise \(V_M\) by about 0.007 hartree at F and 0.0005 hartree at Ca, and change the sphere charges \(Q\) by up to 0.004 electrons. This leaves out electron correlation and the response of the ions to the crystal. The resulting potentials belong to this model density, for which (5) can be checked closely.

A reference value that does not use (5) comes from three contributions:

\[
V_M=V_{\rm own}+V_{\rm point}+V_{\rm pen}. \tag{26}
\]

Here \(V_{\rm own}\) is the potential of the central ion's electrons at its nucleus, and \(V_{\rm point}\) is an Ewald sum over all other ions taken as point charges. The zero is chosen so that the potential of the point-ion lattice averages to zero over the cell. The penetration term \(V_{\rm pen}\) corrects for the extended densities of the neighbours. For a spherical ion with density \(n(s)\) at distance \(d\), the correction is

\[
w(d)=\int_d^\infty4\pi s^2n(s)\left(\frac1s-\frac1d\right)ds\le0. \tag{27}
\]

Electrons at \(s>d\) produce the potential \(1/s\) at that point instead of the \(1/d\) assigned to them by the point-ion picture. At the two nuclei, in hartree,

\[
\begin{aligned}
V_M({\rm Ca})&=79.6001+0.7345-0.0086=80.3260,\\
V_M({\rm F})&=27.0469-0.3952-0.0022=26.6495.
\end{aligned} \tag{28}
\]

Most of each value comes from the ion's own electrons. With this zero the crystal environment contributes \(+0.726\) hartree at Ca and \(-0.397\) hartree at F. These two numbers depend on the zero. The full model potential averages to \(-0.364\) hartree over the cell, so a zero that makes this average vanish raises both by 0.364 hartree (9.9 eV), to \(+1.090\) and \(-0.034\). Only their difference is independent of the zero.

Now use (5). With radii of 2.3 bohr for Ca and 2.1 bohr for F, neighbouring Ca and F spheres do not overlap. The Ca sphere contains \(Q=17.9788\) electrons, of which 0.2492 come from the tails of neighbouring ions. Its monopole term is

\[
\frac{Z-Q}R=\frac{20-17.9788}{2.3}=0.8788\ \text{hartree}. \tag{29}
\]

The surface average is \(-0.1887\) hartree and the integral of \(\rho/r\) is 79.6359 hartree, so

\[
V_M({\rm Ca})=-0.1887+0.8788+79.6359=80.3260\ \text{hartree}. \tag{30}
\]

The F sphere contains 9.2187 electrons, more than its nuclear charge of 9. The monopole term is therefore negative:

\[
\frac{9-9.2187}{2.1}=-0.1041\ \text{hartree}. \tag{31}
\]

With the surface average and the density integral,

\[
V_M({\rm F})=-0.0148-0.1041+26.7684=26.6495\ \text{hartree}. \tag{32}
\]

Both results agree with (28). For this model and this zero of \(V\) they correspond to about 2186 eV at Ca and 725 eV at F.

The surface average cannot be replaced by the potential at an arbitrary surface point. On the F sphere, the sampled values of \(V\) run from \(-0.1630\) to \(0.0502\) hartree, while the average is \(-0.0148\) hartree. Using the lowest sampled value would shift \(V_M\) by \(-0.148\) hartree.

Increasing both radii to 3.0 bohr makes neighbouring Ca and F spheres overlap, but neither encloses another nucleus. The three terms of (5), in their original order, become

\[
\begin{aligned}
V_M({\rm Ca})&=-0.0313+0.2634+80.0939=80.3260,\\
V_M({\rm F})&=-0.1177-0.5075+27.2747=26.6495
\end{aligned} \tag{33}
\]

in hartree. For Ca, the three terms have changed by \(+0.1574\), \(-0.6154\) and \(+0.4580\) hartree, which add to zero as (16) requires. The larger F sphere contains 10.5225 electrons, more than the ten of a free F\(^-\) ion, because 0.7591 electrons come from neighbouring tails. The quantity \(Q\) is the electron count in a chosen volume and should not be identified with the electron count of an ion.

For all four spheres, the values from (5) and (26) differ by less than \(2\times10^{-8}\) hartree. This measures the numerical agreement of the two evaluations for the same density; it says nothing about how accurately that density represents real CaF2.

The energy expression can be illustrated with a hydrogen fluoride molecule, whose Hartree–Fock density is bonded and nonspherical. At a bond length of 1.7 bohr in the def2-SVP basis, (5) gives 26.567195 hartree at F and 0.916067 hartree at H. The nuclear part of (20) is

\[
-\frac12(9\times26.567195+1\times0.916067)=-120.0104\ \text{hartree}. \tag{34}
\]

Adding \(\frac12\int\rho V\,d^3r=-69.3548\) hartree gives \(E_{\rm es}=-189.3652\) hartree, in agreement with direct evaluation of (18). This is the classical electrostatic energy and excludes the kinetic and exchange energies. The numbers are not converged with respect to the basis: def2-QZVP raises \(V_M\) by 0.024 hartree at F and 0.007 hartree at H, and lowers \(E_{\rm es}\) by 0.33 hartree. The numerical check also compares the slope of \(\bar V\) with (9) at both nuclei of this molecule.

## Calculated quantities

```
HF molecule test, RHF/def2-SVP, bond length = 1.70 bohr
F: R = 1.00 bohr, V_M sphere = 26.567195, direct = 26.567195 hartree
   dVbar/dR numerical = 3.11119, (Z-Q)/R^2 = 3.11118 hartree/bohr
H: R = 0.50 bohr, V_M sphere = 0.916067, direct = 0.916067 hartree
   dVbar/dR numerical = 3.52831, (Z-Q)/R^2 = 3.52829 hartree/bohr
electrostatic energy, direct = -189.365167 hartree
   half integral rho V = -69.354755 hartree
   -half sum Z V_M = -120.010412 hartree
CaF2, superposed RHF ions, a = 10.30 bohr
Ca-F distance = 4.4600 bohr
Ca site: Z = 20, ion charge = +2
  own electrons at nucleus = 79.600068 hartree
  other point ions = 0.734549 hartree
  neighbour penetration = -0.008605 hartree
  V_M direct = 80.326011 hartree = 2185.782 eV
  R = 2.30 bohr: Q = 17.978808, of which neighbour tails 0.249179
    V on surface: min -0.20127, max -0.18337 hartree
    surface average = -0.188660 hartree
    (Z-Q)/R = 0.878779 hartree
    integral rho/r = 79.635892 hartree
    V_M sphere = 80.326011 hartree, minus direct = -4.2e-09
  R = 3.00 bohr: Q = 19.209836, of which neighbour tails 1.247353
    V on surface: min -0.14401, max -0.01301 hartree
    surface average = -0.031280 hartree
    (Z-Q)/R = 0.263388 hartree
    integral rho/r = 80.093903 hartree
    V_M sphere = 80.326011 hartree, minus direct = -9.6e-09
F site: Z = 9, ion charge = -1
  own electrons at nucleus = 27.046868 hartree
  other point ions = -0.395216 hartree
  neighbour penetration = -0.002182 hartree
  V_M direct = 26.649470 hartree = 725.169 eV
  R = 2.10 bohr: Q = 9.218652, of which neighbour tails 0.055314
    V on surface: min -0.16299, max 0.05015 hartree
    surface average = -0.014776 hartree
    (Z-Q)/R = -0.104120 hartree
    integral rho/r = 26.768366 hartree
    V_M sphere = 26.649470 hartree, minus direct = -9.9e-09
  R = 3.00 bohr: Q = 10.522475, of which neighbour tails 0.759074
    V on surface: min -0.93017, max 0.04743 hartree
    surface average = -0.117718 hartree
    (Z-Q)/R = -0.507492 hartree
    integral rho/r = 27.274680 hartree
    V_M sphere = 26.649470 hartree, minus direct = -1.7e-08
```
